# Simulating Irreversible Dimer Adsorption on a Line to Its Jammed Coverage

When a surface still shows bare sites after a dose of a two-site adsorbate, one must decide whether to dose longer. The same decision arises in a simulation: has the run ended too early, or is the layer full? For dimers that land at random on a line and never move, the answer hangs on one number. On a long line, the covered fraction of sites cannot rise above $1-e^{-2}=0.8647$ on average, and the remaining 13.5% are single sites that no further dimer can use. On a long row that fits this model, a coverage well below that value means that more exposure helps. Small differences decide nothing, because a full row of finite length can itself lie slightly below or above the average; the size of this scatter is derived below.

## Model and conventions

The line is infinite and empty at the start. Every pair of neighbouring sites receives arrivals as an independent Poisson process of rate $k$. An arrival sticks if both sites are empty and is otherwise lost. Adsorbed dimers neither move nor desorb. Time is measured by $\tau=kt$, the mean number of arrivals per pair, and the coverage $\theta$ is the fraction of sites occupied. Each dimer covers two sites, so the number of dimers per site is $\theta/2$.

The jammed state is a product of kinetics. If the dimers could rearrange, they could pack end to end and cover the whole line.

## Coverage as a function of time

Let $E_n(\tau)$ be the probability that $n$ given consecutive sites are all empty. Two kinds of arrival destroy such a run. Each of the $n-1$ pairs inside it does so at unit rate in $\tau$. Each of the two pairs that straddle an end does so only if the next outer site is also empty, which has joint probability $E_{n+1}$. Hence

$$\frac{dE_n}{d\tau}=-(n-1)E_n-2E_{n+1},\qquad E_n(0)=1 .$$

The first term alone would give a decay $e^{-(n-1)\tau}$. We therefore try $E_n=e^{-(n-1)\tau}\phi(\tau)$ with one function $\phi$ for all $n$. The left side is $-(n-1)E_n+e^{-(n-1)\tau}\phi'$, and the last term on the right is $-2e^{-n\tau}\phi$. Cancelling the common terms and dividing by $e^{-(n-1)\tau}$ gives

$$\phi'=-2e^{-\tau}\phi,\qquad \phi(0)=1,\qquad \phi=\exp[-2(1-e^{-\tau})].$$

The index $n$ has dropped out, so the trial form solves every equation at once. Since $\theta=1-E_1=1-\phi$,

$$\theta(\tau)=1-\exp[-2(1-e^{-\tau})],\qquad \theta_J=\theta(\infty)=1-e^{-2}.$$

An infinite set of equations might have other solutions. Let $D_n$ be the difference between this solution and the true probabilities. Both lie between 0 and 1, so $|D_n|\le1$, and $D_n(0)=0$. Integrating the linear equation for $D_n$ gives

$$D_n(\tau)=-2\int_0^\tau e^{-(n-1)(\tau-s)}D_{n+1}(s)\,ds .$$

The exponential is at most one. Inserting the equation into itself $m$ times gives $|D_n|\le(2\tau)^m/m!$, which vanishes as $m\to\infty$. The solution is therefore the only bounded one, and probabilities are bounded.

Two limits show how the line fills. At early times $1-e^{-\tau}\approx\tau-\tau^2/2$, so $\theta\approx2\tau-3\tau^2$. The first term is free adsorption. The second arises because a landed dimer closes three pairs: its own and the two that overlap it. At late times

$$\theta_J-\theta=e^{-2}\left(e^{2e^{-\tau}}-1\right)\approx2e^{-2}e^{-\tau}.$$

The last isolated pairs wait for their own arrivals, each at rate $k$, so the approach to jamming is exponential.

## Why the exponent is two

Consider one site with a half-line on each side. Until the site is filled, the two sides use different pairs and cannot influence each other. The site therefore stays empty exactly when each half-line, acting alone, would leave it empty.

For a half-line, let $e_n$ be the probability that its first $n$ sites are empty. Only one pair now straddles an end of the run, so $e_n'=-(n-1)e_n-e_{n+1}$. The same trial form gives $e_1=\exp[-(1-e^{-\tau})]$, which tends to $e^{-1}$. The two independent sides multiply to $e^{-2}$.

## The algorithm

Only the first arrival at a pair matters. If it sticks, the pair is occupied; if it fails, at least one of the sites was already occupied. In both cases the pair is closed for ever. It is enough to draw one exponential waiting time per pair and visit the pairs in order of these times.

```
input: number of sites N, on a ring
occupied[0..N-1] = false
for i in 0..N-1:
    clock[i] = exponential random number, mean 1
landed = empty list
for i in indices sorted by clock:
    j = (i + 1) mod N
    if not occupied[i] and not occupied[j]:
        occupied[i] = occupied[j] = true
        append clock[i] to landed
jammed coverage = 2 * length(landed) / N
coverage at tau = 2 * count(landed <= tau) / N
```

One pass gives the full history and the jammed state. Sorting costs $O(N\log N)$ operations, the pass costs $O(N)$, and memory is $O(N)$. If only the jammed state is wanted, a uniformly random permutation of the pairs replaces the clocks, because independent exponential times make all orders equally likely. The cost is then $O(N)$.

There is no time step and hence no step-size error or stability limit. The state is made of logical values, so rounding does not accumulate. The order of visits, however, must be random. A sweep from left to right fills pairs $(0,1),(2,3),\ldots$ and gives full coverage for even $N$, which is a different process.

A program that instead picks pairs at random with replacement needs a stopping rule. After $\tau$ attempts per pair it still lacks about $2e^{-2}e^{-\tau}$ of coverage. This is below the statistical error $2e^{-2}/\sqrt N$, derived below, once $\tau>\tfrac12\ln N$. To leave fewer than one open pair on average is stricter when $N>e^4\approx55$: $NE_2\approx Ne^{-2}e^{-\tau}<1$ requires $\tau>\ln N-2$.

## Finite rows and rings

Let $V_N$ be the mean number of vacancies in a jammed open row of $N$ sites, with $V_0=0$ and $V_1=1$. The first dimer is equally likely to take any of the $N-1$ pairs. It leaves independent rows of $i$ and $N-2-i$ sites, so for $N\ge2$

$$(N-1)V_N=\sum_{i=0}^{N-2}(V_i+V_{N-2-i})=2\sum_{i=0}^{N-2}V_i .$$

Define $G(x)=\sum_N V_Nx^N$, multiply by $x^N$ and sum. The left side becomes $xG'-G$, since the terms $N=0,1$ vanish. The partial sums on the right give $2x^2G/(1-x)$. Therefore

$$\frac{G'}{G}=\frac1x+\frac{2x}{1-x}=\frac1x-2+\frac2{1-x},\qquad G=\frac{x e^{-2x}}{(1-x)^2},$$

where $V_1=1$ fixes the prefactor. With $1/(1-x)^2=\sum_m(m+1)x^m$, the coefficient of $x^N$ is

$$V_N=\sum_{j=0}^{N-1}\frac{(-2)^j}{j!}(N-j).$$

Extending the sum to infinity gives $Ne^{-2}$ from the first part and $+2e^{-2}$ from the second, because $\sum_j j(-2)^j/j!=-2e^{-2}$. Thus $V_N\approx(N+2)e^{-2}$. The first nonzero omitted term has size $2^{N+1}/(N+1)!$, so the approximation is soon very good.

On a ring, the first dimer leaves an open row of $N-2$ sites. The mean number of vacancies is $V_{N-2}\approx Ne^{-2}$, and the end correction cancels. A ring is therefore the better choice for estimating the infinite-line coverage; an open row is right when real row ends matter.

## Statistical error

Vacancies in a jammed row are correlated, so a binomial error is wrong. Let $P_N(z)$ be the mean of $z^v$, where $v$ is the number of vacancies. Then $P_0=1$, $P_1=z$, and the independent rows after the first dimer give

$$(N-1)P_N=\sum_{i=0}^{N-2}P_iP_{N-2-i}\quad(N\ge2).$$

For $F(x)=\sum_N P_Nx^N$ this becomes $xF'-F+1=x^2F^2$; the $+1$ removes the $N=0$ term. Put $xF=-g'/g$. The quadratic terms cancel and leave

$$g''-\frac2xg'-g=0 .$$

Direct substitution confirms the solutions $e^x(x-1)$ and $e^{-x}(x+1)$, whose derivatives are $xe^x$ and $-xe^{-x}$. With $g=e^x(x-1)+ce^{-x}(x+1)$,

$$F=-\frac{e^x-ce^{-x}}{e^x(x-1)+ce^{-x}(x+1)} .$$

Near $x=0$ this is $1+x(1+c)/(1-c)$. The coefficient of $x$ must be $z$, so $c=(z-1)/(z+1)$.

Set $z=e^s$ with small $s$; then $c=\tanh(s/2)\approx s/2$. At $s=0$ the single pole of $F$ is at $x=1$. For small $s$ it moves to $x_*=1-\delta$, while the other poles have larger modulus and recede, slowly, to infinity as $s\to0$. The large-$N$ growth is therefore $P_N\sim x_*^{-N}$. Setting the denominator to zero gives

$$e^{2-2\delta}\delta=c(2-\delta).$$

To first order $\delta=se^{-2}$. To second order, $e^{-2\delta}\approx1-2\delta$ gives

$$\delta=se^{-2}+2\delta^2-\tfrac12se^{-2}\delta=se^{-2}+\tfrac32s^2e^{-4}.$$

Consequently

$$\frac{\ln P_N}{N}\to-\ln(1-\delta)=\delta+\frac{\delta^2}2+\cdots=se^{-2}+2s^2e^{-4}+\cdots .$$

The coefficient of $s$ is the mean per site, and that of $s^2/2$ is the variance per site, $4e^{-4}=0.0733$. Independent sites with the same mean would have $e^{-2}(1-e^{-2})=0.117$. For large $N$ the standard error of the coverage is

$$\sigma_\theta=\frac{2e^{-2}}{\sqrt N}.$$

A simulation of 400 rings of 5000 sites, two million sites in all, gave $\theta_J=0.86441$. The predicted standard error is 0.00019, so the result lies 1.3 standard errors below the exact value. The variance between rings was 0.068 per site, 8% below the formula; 400 samples fix a variance to about 7%. The same runs gave the time dependence:

| $\tau$ | formula | simulation |
|---|---|---|
| 0.5 | 0.5448 | 0.5445 |
| 1 | 0.7175 | 0.7176 |
| 2 | 0.8226 | 0.8223 |

## When the assumptions change

**Preblocked sites.** Suppose a random fraction $q$ of sites is blocked before exposure. Then $E_n(0)=(1-q)^n$. The form $E_n=(1-q)^ne^{-(n-1)\tau}\phi$ gives $\phi'=-2(1-q)e^{-\tau}\phi$, and the final vacant fraction is

$$E_1(\infty)=(1-q)e^{-2(1-q)} .$$

For small $q$ this rises as $e^{-2}(1+q)$: blockers remove sites but also break the line into more pieces. At $q=0.05$ the formula gives 0.142, and a simulated ring of 400,000 sites also gave 0.142. The dimers cover $1-0.05-0.142=0.808$ of all sites.

**Slow hopping.** In a jammed row, a dimer that hops by one site opens a new pair only if it has a vacancy on both sides. For such a pattern the dimer must arrive at some $\tau$ before either overlapping pair has fired: three clocks contribute $e^{-3\tau}$. The two outer half-lines must also leave their end sites empty, with probability $e^{-2}$. The density of the pattern per site is

$$e^{-2}\int_0^\infty e^{-3\tau}d\tau=\frac{e^{-2}}3=0.0451 .$$

Let $h$ be the hop rate in each direction, with $h\ll k$ so that an opened pair is refilled at once. Two directions and two newly covered sites per event give, to first order in $ht$,

$$\Delta\theta\approx\frac43e^{-2}ht .$$

With $ht=0.01$ the formula gives 0.00180; hops applied to the simulated jammed rings gave 0.00183. The first-order result needs $ht\ll1$, because hopping uses up and changes the pattern itself. It is already about 20% too high at $ht=0.1$, and at $ht=1$ it gives 0.18, more than the vacant fraction 0.135 that is available.

**Sticking beside a neighbour.** Let the rate be multiplied by $r$ when a pair touches an adsorbed dimer. In a gap of $N\ge3$ sites between dimers, the two end pairs have weight $r$ and the others weight 1. The splitting argument becomes

$$(N-3+2r)V_N=2\sum_{i=0}^{N-2}V_i-2(1-r)V_{N-2},$$

with $V_0=V_2=0$ and $V_1=1$. The increment $V_N-V_{N-1}$ at large $N$ is the vacant fraction. Iterated to $N=70$ with $r=0.5$, it is 0.155. A simulated ring of 40,000 sites, with 30 attempts per pair on average, gave the same rounded value. Landing directly beside a dimer leaves no gap there, so making it less likely leaves more single vacancies.

## Example: an inhibitor on titanium rows

In area-selective deposition, a molecule may be used to block an oxide surface against a later precursor. Take a small inhibitor that bridges two adjacent titanium sites along a row of rutile TiO$_2$(110). Rough lattice distances are 0.30 nm along the row and 0.65 nm between rows, so each titanium site has an area $A=0.30\times0.65=0.195$ nm$^2$. There is one pair per site. The chosen conditions are 400 K, 0.010 Torr, a molar mass of 46 g/mol (that of formic acid), a sticking probability $s_0=0.010$ on an empty pair, and an exposure of 0.20 s.

The flux of an ideal gas is

$$J=\frac{p}{\sqrt{2\pi mk_BT}}=2.59\times10^{18}\ \mathrm{cm^{-2}\,s^{-1}},$$

where $p$ is the pressure, $m$ the molecular mass and $T$ the temperature. Hence

$$k=s_0JA=0.010\times2.59\times10^{18}\times1.95\times10^{-15}=50.5\ \mathrm{s^{-1}} .$$

The exposure corresponds to $\tau=50.5\times0.20=10.1$. Solving $\theta=0.99\,\theta_J$ gives

$$\tau_{99}=-\ln\left[1+\tfrac12\ln(1-0.99\,\theta_J)\right]=3.475,$$

or 69 ms. At the end of the exposure the coverage is only $1.1\times10^{-5}$ below jamming. The layer holds $0.8647/(2\times0.195)=2.2$ molecules per nm$^2$ and leaves $6.9\times10^{13}$ bare titanium sites per cm$^2$. Within this model a longer pulse would not remove them. Whether they spoil the selectivity depends, among other things, on whether the later precursor can react at a single site.

Several neglected effects can be sized, each taken alone:

- Rows of 20 nm contain 67 sites. Their vacant fraction is $e^{-2}(1+2/67)=0.139$ instead of 0.135.
- Preblocking 5% of the sites raises the vacant fraction to 0.142 and lowers the inhibitor coverage to 0.808.
- Halving the sticking beside a dimer raises the vacant fraction at jamming to 0.155, the largest change in vacancies among these three cases.
- For a hop barrier of 1.20 eV and an attempt rate of $10^{13}$ s$^{-1}$, $h=0.0076$ s$^{-1}$. Treating the row as jammed for the whole exposure gives $\Delta\theta\approx2.7\times10^{-4}$.
- With the same attempt rate and a desorption barrier of 1.50 eV, a fraction $2.5\times10^{-7}$ of the dimers desorbs during the exposure.

At 500 K, with the hop barrier and exposure time unchanged, each dimer would make 1.6 hop attempts in each direction. The immobile model then no longer applies, and coverage above $1-e^{-2}$ is to be expected as opened pairs are refilled.

The pressure and temperature are plausible for a vacuum deposition tool, but the barriers are model choices. The sticking probability is probably far too low for a small carboxylic acid on a clean surface; a higher value shortens the filling time in inverse proportion and leaves $\theta_J$ unchanged. Random, immobile placement is itself a doubtful assumption here. Carboxylates on this face can order with a period of two sites along the row. A perfect layer of that kind covers every titanium site, so ordering can move the vacant fraction from 0.135 towards zero. Crowding between rows and the fate of the acid proton are also left out. Many deposited oxide films are amorphous or polycrystalline; without long titanium rows, the one-dimensional number should not be used as a design value.
